**Point counts of Lebedev and product quadrature on the sphere**

A rule of degree L averages every polynomial of degree at most L exactly over the unit sphere, and N is its number of points. Counting three parameters per point against (L+1)² conditions suggests N ≈ (L+1)²/3, while the smallest Gauss-Legendre × trapezoid product has (L+1)²/2 points for odd L. The program asserts that 22 tabulated Lebedev rules with L = 6m+5, up to L = 131, have (L+1)²/3 + 2 points, integrate all harmonics up to degree L and fail at L+1. It also asserts that their free parameters equal the number of octahedral invariants, which is computed independently from group characters. For odd L from 3 to 31 it checks that product grids are exact at the stated size and fail with one node fewer in either direction. A 32-point icosahedral rule of degree 9 shows that the parameter count is not a lower bound. In the output the ratio of Lebedev to product sizes falls from 0.778 at L = 5 to 0.667 at L = 131. For the mean of exp(k·r) with |k| = 20, sampled over 200 random directions of k, the 302-point Lebedev rule has nearly the same RMS error as the 450-point product. In this sample its error is roughly 800 times smaller than that of a 288-point product; the exact factor depends on the directions drawn and on |k|.

## Verification by program

```python
"""
Result under test: a quadrature rule of degree L on the unit sphere must meet
(L+1)^2 conditions; with 3 parameters per point this suggests (L+1)^2/3 points.
Octahedral Lebedev rules with L = 6m+5 have (L+1)^2/3 + 2 points, whereas the
smallest Gauss-Legendre x trapezoid product has (L+1)^2/2 points (L odd).
The count is an estimate, not a bound: the proved bound is (floor(L/2)+1)^2.
Symbols: L degree, m index in L = 6m+5, N number of points, K number of
48-point orbits, n(L) number of octahedral invariants up to degree L.
All weights sum to 1, so a rule returns the mean over the sphere.
"""
import itertools
import math
from collections import Counter
import numpy as np
from scipy.special import eval_legendre
from pyscf import gto
from pyscf.dft import gen_grid

rng = np.random.default_rng(7)
hydrogen = gto.M(atom="H 0 0 0", spin=1, verbose=0)


def unit_radius(*args, **kwargs):
    return np.array([1.0]), np.array([1.0])


def lebedev(size):
    """Tabulated Lebedev rule, obtained as an atomic grid with one shell r = 1."""
    table = gen_grid.gen_atomic_grids(hydrogen, atom_grid={"H": (1, size)},
                                      radi_method=unit_radius, prune=None)
    points, volumes = table["H"]
    return np.asarray(points), np.asarray(volumes) / (4 * np.pi)


def product_rule(n_theta, n_phi, stagger=0.0):
    """Gauss-Legendre in z, trapezoid in phi; stagger rotates rings with z < 0."""
    z, wz = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    angle = phi[None, :] + stagger * (z < 0)[:, None]
    s = np.sqrt(1 - z**2)[:, None]
    points = np.stack([s * np.cos(angle), s * np.sin(angle),
                       np.repeat(z[:, None], n_phi, axis=1)], axis=-1)
    return points.reshape(-1, 3), np.repeat(wz / (2 * n_phi), n_phi)


def harmonics(points, lmax):
    """Yield (l, m, values), m >= 0, normalized to mean |Y|^2 = 1."""
    z = points[:, 2]
    xy = points[:, 0] + 1j * points[:, 1]
    sectoral = np.ones(len(points), dtype=complex)
    for m in range(lmax + 1):
        if m > 0:
            sectoral = sectoral * xy * math.sqrt((2 * m + 1) / (2 * m))
        before, current = np.zeros_like(sectoral), sectoral
        yield m, m, current
        for l in range(m + 1, lmax + 1):
            a = math.sqrt((4 * l * l - 1) / (l * l - m * m))
            b = 0.0
            if l > m + 1:
                b = math.sqrt(((l - 1)**2 - m * m) / (4 * (l - 1)**2 - 1))
            before, current = current, a * (z * current - b * before)
            yield l, m, current


def defects(rule, lmax):
    """Largest quadrature error among the harmonics of each degree."""
    points, weights = rule
    worst = np.zeros(lmax + 1)
    for l, m, values in harmonics(points, lmax):
        error = abs(weights @ values - (1.0 if l == 0 else 0.0))
        worst[l] = max(worst[l], error)
    return worst


def real_basis(points, lmax):
    columns = []
    for l, m, values in harmonics(points, lmax):
        if m == 0:
            columns.append(values.real)
        else:
            columns.extend([math.sqrt(2) * values.real, math.sqrt(2) * values.imag])
    return np.array(columns).T


def random_directions(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


# Dimension of polynomials on the sphere, from the rank of sampled monomials.
sample = random_directions(300)
for L in range(1, 7):
    monomials = [sample[:, 0]**a * sample[:, 1]**b * sample[:, 2]**c
                 for a in range(L + 1) for b in range(L + 1 - a)
                 for c in range(L + 1 - a - b)]
    assert np.linalg.matrix_rank(np.array(monomials).T, tol=1e-9) == (L + 1)**2

# Product rules: exact at the stated size, not exact with one node fewer.
for L in range(3, 32, 2):
    n = (L + 1) // 2
    assert defects(product_rule(n, L + 1), L).max() < 1e-11
    assert defects(product_rule(n - 1, L + 1), L).max() > 1e-3
    assert defects(product_rule(n, L), L).max() > 1e-3
# With 12 rings (an even number), rotating those with z < 0 saves one point
# per ring at degree 23, but such a grid is not a product.
staggered = product_rule(12, 23, stagger=np.pi / 23)
assert defects(staggered, 23).max() < 1e-11

# Octahedral invariants: group characters against generators of degree 4 and 6.
LMAX = 131


def invariant_count(L):
    return sum(1 for a in range(L // 4 + 1) for b in range(L // 6 + 1)
               if 4 * a + 6 * b <= L) if L >= 0 else 0


per_degree = np.zeros(LMAX + 1)
degrees = np.arange(LMAX + 1)
for order in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        g = np.diag(signs) @ np.eye(3)[list(order)]
        det = round(np.linalg.det(g))
        alpha = math.acos(max(-1.0, min(1.0, (det * np.trace(g) - 1) / 2)))
        terms = 2 * np.cos(degrees * alpha)
        terms[0] = 1.0
        parity = np.where(degrees % 2 == 0, 1, det)
        per_degree += parity * np.cumsum(terms) / 48
from_characters = np.cumsum(per_degree)
for L in range(LMAX + 1):
    assert abs(from_characters[L] - invariant_count(L)) < 1e-8

# Lebedev tables: size, true degree, orbit composition and parameter balance.
parameters = {6: 1, 8: 1, 12: 1, 24: 2, 48: 3}
composition = {}
largest_defect = 0.0
smallest_failure = np.inf
for m in range(22):
    L = 6 * m + 5
    size = (L + 1)**2 // 3 + 2
    rule = lebedev(size)
    assert len(rule[1]) == size
    error = defects(rule, L + 1)
    largest_defect = max(largest_defect, error[:L + 1].max())
    smallest_failure = min(smallest_failure, error[L + 1])
    keys = [tuple(k) for k in np.round(np.sort(np.abs(rule[0]), axis=1), 7) + 0.0]
    orbits = Counter(Counter(keys).values())
    composition[L] = orbits
    assert set(orbits) <= set(parameters)
    n_inv = invariant_count(L)
    assert sum(parameters[s] * c for s, c in orbits.items()) == n_inv
    assert n_inv == (3 * m * m + 10 * m + 8) // 4
    assert orbits[6] == 1 and orbits[8] == 1 and orbits[12] == m % 2
    assert orbits[24] == 2 * m - m % 2
    assert orbits[48] == (m * (m - 2) // 4 if m % 2 == 0 else (m - 1)**2 // 4)
    assert 3 * orbits[48] >= invariant_count(L - 18)
    assert size >= (L // 2 + 1)**2
assert largest_defect < 1e-10
assert smallest_failure > 1e-6

# Two Lebedev rules outside the series L = 6m+5 need more than the estimate + 2.
for L, size in ((7, 26), (9, 38)):
    assert defects(lebedev(size), L).max() < 1e-10
    assert size > (L + 1)**2 / 3 + 2

# Lower bound: with 35 < 36 points a degree-5 polynomial vanishes at all nodes.
nodes = random_directions(35)
coefficients = np.linalg.svd(real_basis(nodes, 5))[2][-1]
node_value = np.abs(real_basis(nodes, 5) @ coefficients).max()
fine_points, fine_weights = product_rule(8, 16)
true_mean = fine_weights @ (real_basis(fine_points, 5) @ coefficients)**2
assert node_value < 1e-11 and abs(true_mean - 1) < 1e-11

# Icosahedral rule: only the degree-0 and degree-6 conditions are imposed.
golden = (1 + math.sqrt(5)) / 2
vertices = np.array([np.roll([0, s, t * golden], shift) for s in (1, -1)
                     for t in (1, -1) for shift in range(3)])
vertices = vertices / np.linalg.norm(vertices[0])
faces = np.array([a + b + c for a, b, c in itertools.combinations(vertices, 3)
                  if min(a @ b, b @ c, a @ c) > 0.1])
faces = faces / np.linalg.norm(faces, axis=1)[:, None]
assert len(vertices) == 12 and len(faces) == 20
p6_vertices = eval_legendre(6, vertices @ vertices[0]).mean()
p6_faces = eval_legendre(6, faces @ vertices[0]).mean()
share = p6_faces / (p6_faces - p6_vertices)
ico_rule = (np.vstack([vertices, faces]),
            np.concatenate([np.full(12, share / 12), np.full(20, (1 - share) / 20)]))
ico_error = defects(ico_rule, 10)
assert ico_error[:10].max() < 1e-12 and ico_error[10] > 1e-3
assert ico_rule[1].min() > 0 and len(ico_rule[1]) < 100 / 3

# Worked example: mean of exp(k.r) over the sphere, exact value sinh(k)/k.
k = 20.0
directions = random_directions(200)
exact = math.sinh(k) / k


def rms_error(rule):
    values = rule[1] @ np.exp(k * rule[0] @ directions.T)
    return math.sqrt(np.mean((values / exact - 1)**2))


leb29, prod29, prod23 = lebedev(302), product_rule(15, 30), product_rule(12, 24)
err_leb, err_same_degree, err_same_size = map(rms_error, (leb29, prod29, prod23))
assert err_leb < err_same_size / 5
assert err_same_degree < err_same_size / 5

print("All entries are pure numbers.")
print("Sizes: L, (L+1)^2/3, Lebedev N, product N, ratio, proved bound")
for L in (5, 11, 17, 23, 29, 41, 59, 131):
    n_leb = sum(s * c for s, c in composition[L].items())
    n_prod = len(product_rule((L + 1) // 2, L + 1)[1])
    print(f"  {L:4d} {(L + 1)**2 / 3:8.1f} {n_leb:6d} {n_prod:6d}"
          f" {n_leb / n_prod:8.4f} {(L // 2 + 1)**2:6d}")
print("Other Lebedev degrees: L, (L+1)^2/3, N")
for L, size in ((7, 26), (9, 38)):
    print(f"  {L:4d} {(L + 1)**2 / 3:8.2f} {len(lebedev(size)[1]):6d}")
print("Orbits: L, number with 6, 8, 12, 24, 48 points, n(L), n(L-18)")
for L in (5, 11, 17, 23, 29, 35, 131):
    row = " ".join(f"{composition[L][s]:4d}" for s in (6, 8, 12, 24, 48))
    print(f"  {L:4d} {row} {invariant_count(L):5d} {invariant_count(L - 18):5d}")
print(f"Lebedev, 22 rules: largest error up to degree L   = {largest_defect:.1e}")
print(f"Lebedev, 22 rules: smallest error at degree L+1   = {smallest_failure:.1e}")
print(f"Staggered rings, degree 23: points                = {len(staggered[1])}")
print(f"Lower-bound test, 35 nodes: largest |p| at nodes  = {node_value:.1e}")
print(f"Lower-bound test: true mean of p^2                = {true_mean:.6f}")
print(f"Icosahedral rule of degree 9: points              = {len(ico_rule[1])}")
print(f"Icosahedral rule: weight of each vertex           = {ico_rule[1][0]:.8f}")
print(f"Icosahedral rule: weight of each face direction   = {ico_rule[1][-1]:.8f}")
print(f"Icosahedral rule: largest error, degrees 0 to 9   = {ico_error[:10].max():.1e}")
print(f"Icosahedral rule: largest error at degree 10      = {ico_error[10]:.4f}")
print(f"Example: k                                        = {k:.1f}")
print(f"Example: number of random directions of k         = {len(directions)}")
print(f"Example: exact mean sinh(k)/k                     = {exact:.6e}")
print(f"RMS relative error, Lebedev L=29, N={len(leb29[1])}           = {err_leb:.2e}")
print(f"RMS relative error, product L=29, N={len(prod29[1])}           = {err_same_degree:.2e}")
print(f"RMS relative error, product L=23, N={len(prod23[1])}           = {err_same_size:.2e}")
print("finished without a failed check")
```

Printed output:

```
All entries are pure numbers.
Sizes: L, (L+1)^2/3, Lebedev N, product N, ratio, proved bound
     5     12.0     14     18   0.7778      9
    11     48.0     50     72   0.6944     36
    17    108.0    110    162   0.6790     81
    23    192.0    194    288   0.6736    144
    29    300.0    302    450   0.6711    225
    41    588.0    590    882   0.6689    441
    59   1200.0   1202   1800   0.6678    900
   131   5808.0   5810   8712   0.6669   4356
Other Lebedev degrees: L, (L+1)^2/3, N
     7    21.33     26
     9    33.33     38
Orbits: L, number with 6, 8, 12, 24, 48 points, n(L), n(L-18)
     5    1    1    0    0    0     2     0
    11    1    1    1    1    0     5     0
    17    1    1    0    4    0    10     0
    23    1    1    1    5    1    16     2
    29    1    1    0    8    2    24     5
    35    1    1    1    9    4    33    10
   131    1    1    1   41  100   385   290
Lebedev, 22 rules: largest error up to degree L   = 3.6e-15
Lebedev, 22 rules: smallest error at degree L+1   = 3.8e-01
Staggered rings, degree 23: points                = 276
Lower-bound test, 35 nodes: largest |p| at nodes  = 2.0e-15
Lower-bound test: true mean of p^2                = 1.000000
Icosahedral rule of degree 9: points              = 32
Icosahedral rule: weight of each vertex           = 0.02976190
Icosahedral rule: weight of each face direction   = 0.03214286
Icosahedral rule: largest error, degrees 0 to 9   = 4.4e-16
Icosahedral rule: largest error at degree 10      = 0.9540
Example: k                                        = 20.0
Example: number of random directions of k         = 200
Example: exact mean sinh(k)/k                     = 1.212913e+07
RMS relative error, Lebedev L=29, N=302           = 1.57e-09
RMS relative error, product L=29, N=450           = 1.58e-09
RMS relative error, product L=23, N=288           = 1.24e-06
finished without a failed check
```
